Ripple cancellation in an N-phase buck converter: a wrong attempt and its repair

Model and conventions

A converter on an interposer has N ≥ 2 phases, each feeding a common output through its own magnetic thin-film inductor. The inductors are identical, uncoupled and lossless, with constant inductance L up to a current I_max that marks the onset of saturation. The switches are ideal and conduct in both directions. The input and output voltages V_in and V_o are constant. The converter is in periodic steady state with period T = 1/f, and the load current I is shared equally on average.

Phase k, with k = 0, …, N − 1, turns on at t = kT/N and stays on for a time DT, where 0 < D < 1. Let s_k(t) be 1 while it is on and 0 otherwise. Its current i_k, counted toward the output, obeys

L di_k/dt = V_in s_k − V_o.   (1)

Periodicity requires the right side to average to zero, so V_o = D V_in. Ripple means the peak-to-peak excursion.

The example has N = 4, V_in = 1.8 V, V_o = 0.8 V, f = 100 MHz and I = 6 A. The model inductor has the assumed values L = 2 nH and I_max = 3 A. We seek the peak inductor current and the largest load that keeps it within I_max.

The attempt (wrong)

Write ND = m + x, with m an integer and 0 ≤ x < 1. Summing (1) gives, for the total current i_Σ,

L di_Σ/dt = V_in (n − ND),   (2)

where n(t) is the number of phases that are on. One phase turns on every T/N, and each stays on for (m + x)T/N. Hence n = m + 1 for a time xT/N after each turn-on, and n = m for the rest of that interval. The total current rises with slope V_in(1 − x)/L for the time xT/N and then falls back, so its ripple is

ΔI_Σ = V_in x(1 − x)/(N L f).   (3)

Since the phases are identical, the attempt continues, each carries an equal part of the total:

i_k(t) = i_Σ(t)/N.   (4, wrong)

The ripple in each inductor would then be

δ = ΔI_Σ/N = V_in x(1 − x)/(N² L f).   (5, wrong as the inductor ripple)

In the example D = 0.444 and x = 0.778, giving δ = 0.0972 A, a peak current of 1.55 A and a permitted load of 11.8 A. For integer ND, every inductor would carry a constant current.

The symptom

Set D = 1/2 with four phases, so that ND = 2 and (5) predicts no ripple. During its on-time, each inductor nevertheless has V_in/2 = 0.900 V across it. By (1), its current rises at 0.450 A/ns for half a period. A constant current is incompatible with this voltage.

The dependence on N is a second warning. At fixed V_in and V_o, the other phases do not enter (1), so their number cannot change the ripple of phase k. Yet (5) contains N.

The faulty line

Equations (2) and (3) are correct. The fault is (4), which turns an equality of averages into an equality at every instant. Identical interleaved phases carry time-shifted copies of one waveform, i_k(t) = i_0(t − kT/N). Subtracting (1) for two phases gives

L d(i_k − i_j)/dt = V_in (s_k − s_j),

so their currents move apart or together whenever one is on and the other off. The cancellation takes place at the output node, where rising and falling currents add.

The mended derivation

Integrate (1) for a single phase. Its current rises with slope V_in(1 − D)/L for the time DT, giving

Δi = V_in D(1 − D)/(L f).   (6)

The waveform is a triangle with mean I/N. With angle brackets denoting a time average, its peak and mean square are

i_pk = I/N + Δi/2,   ⟨i_k²⟩ = (I/N)² + Δi²/12.   (7)

The condition i_pk ≤ I_max limits the load to

I_lim = N(I_max − Δi/2).   (8)

To identify what the attempt discarded, write i_k = i_Σ/N + c_k. The currents c_k sum to zero, so they circulate among the phases without reaching the load, and Σ i_k² = i_Σ²/N + Σ c_k². The total current is also triangular, with ⟨i_Σ²⟩ = I² + ΔI_Σ²/12. Averaging, and using the equivalence of the phases, gives

⟨c_k²⟩ = (Δi² − δ²)/12.   (9)

For integer ND, the summed ripple (3) vanishes and the whole ripple (6) circulates.

The size of the error

For x ≠ 0, the attempt underestimates the inductor ripple by the factor

Δi/δ = N² D(1 − D)/[x(1 − x)],

which is 22.9 in the example. Both treatments give a summed ripple of 0.389 A. The attempt's remaining values follow from (7) and (8) with δ in place of Δi:

Inductor ripple: 0.0972 A (wrong), 2.22 A (correct).
Peak current: 1.55 A (wrong), 2.61 A (correct).
Mean square current: 2.25 A² (wrong), 2.66 A² (correct).
Permitted load: 11.8 A (wrong), 7.56 A (correct).

The correct peak at the stated load lies below I_max, so the premise of constant L holds there. The attempt overstates the model's permitted load by 56%. If a frequency-independent winding resistance R is added, each phase dissipates R⟨i_k²⟩ to first order in R, which is 18% more than the attempt predicts.

At D = 1/2 the four-phase summed ripple is zero, while D(1 − D) is at its maximum. Each inductor then carries the largest ripple that (6) allows at this input voltage, V_in/(4Lf) = 2.25 A.